# Why heating can make sharp-front polymer infiltration shallower: test program

```python
"""
Sharp-front infiltration of a polymer by a precursor vapour.
Result under test: L^2 = 2 D C t / N with C = S p, so that at fixed pressure p,
time t and trap density N, d ln L/dT = (E_D + H)/(2 k T^2).
L: depth; D: diffusivity (activation energy E_D); C: mobile surface concentration;
S: solubility (sorption enthalpy H < 0); N: irreversible traps per volume.
sigma = C/N; trap_rate = (trapping rate constant)*N, the capture rate among empty traps.
Limits of the law (mobile storage, slow trapping, site saturation) are tested too.
Units: eV, K, nm, s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

KB = const.k / const.e                      # eV/K
TORR = const.atm / 760.0                    # Pa

# Round example parameters, not measured ones (setting: TiCl4 vapour in glassy PMMA).
# H assumes about 0.30 eV of attraction beyond dissolution without heat of mixing;
# together with C_COLD this implies an entropy about 10 k per molecule below ideal mixing.
E_D, H = 0.50, -0.70                        # eV
T_COLD, T_MID, T_HOT = 333.0, 353.0, 373.0  # K
D_COLD_CM2 = 1e-11                          # cm^2/s at T_COLD
C_COLD = 1e20                               # cm^-3 at T_COLD and the set pressure
N_TRAP = 3e21                               # cm^-3
P_TORR, TIME = 1.0, 600.0
RATE_COLD, E_RATE = 10.0, 0.50              # 1/s at T_COLD, eV
FILM_NM = 500.0


def arrhenius(energy, temperature):
    """Factor relative to T_COLD."""
    return np.exp(-energy / KB * (1 / temperature - 1 / T_COLD))


def energy_from_ratio(hot_over_cold):
    """E of a quantity proportional to exp(-E/kT), from its hot/cold ratio."""
    return np.log(hot_over_cold) / ((1 / T_COLD - 1 / T_HOT) / KB)


def diffusivity(temperature):
    return D_COLD_CM2 * 1e14 * arrhenius(E_D, temperature)   # nm^2/s


def loading(temperature, enthalpy=H):
    return C_COLD / N_TRAP * arrhenius(enthalpy, temperature)


def sharp_depth(D, sigma, time):
    return np.sqrt(2 * D * sigma * time)


def sigma_of(lam):
    return np.sqrt(np.pi) * lam * np.exp(lam**2) * erf(lam)


def front_root(sigma):
    return brentq(lambda lam: sigma_of(lam) - sigma, 1e-8, 5.0, xtol=1e-14)


def storage_weight(lam):
    """g = d ln(lambda^2) / d ln(sigma)."""
    return 2 / (1 + 2 * lam**2
                + 2 * lam * np.exp(-lam**2) / (np.sqrt(np.pi) * erf(lam)))


def finite_rate_depth(D, sigma, trap_rate, time):
    exposure = trap_rate * sigma * time
    return np.sqrt(2 * D / trap_rate * (exposure + np.expm1(-exposure)))


def simulated_depth(D, sigma, trap_rate, time, cells=400):
    """Trapped amount / N from the full diffusion-trapping equations."""
    front = 2 * front_root(sigma) * np.sqrt(D * time)
    width = np.sqrt(D / trap_rate)
    length = max(1.6 * front, front + 12 * width)
    dx = length / cells

    def rhs(_, y):
        mobile, empty = y[0::2], y[1::2]
        padded = np.concatenate(([2 - mobile[0]], mobile, [mobile[-1]]))
        capture = trap_rate * mobile * empty
        out = np.empty_like(y)
        out[0::2] = D * np.diff(padded, 2) / dx**2 - capture
        out[1::2] = -sigma * capture
        return out

    start = np.zeros(2 * cells)
    start[1::2] = 1.0
    sol = solve_ivp(rhs, (0, time), start, method="LSODA", t_eval=[time],
                    rtol=1e-5, atol=1e-8, lband=2, uband=2)
    assert sol.success
    return dx * np.sum(1 - sol.y[1::2, -1])


# --- Solubility slope -d ln S/d(1/kT) equals the enthalpy difference (explicit level sums)
# Assumes nearly empty sites, which for this well means pressures far below 1 Torr.
levels = (np.arange(3000) + 0.5) * 0.005    # eV, one oscillator direction
WELL = 0.70                                # eV, depth of the site
MASS = 190 * const.atomic_mass


def log_solubility(beta):
    kT_joule = const.e / beta
    thermal_volume = (2 * np.pi * const.hbar**2 / (MASS * kT_joule))**1.5
    site_sum = np.sum(np.exp(-beta * levels))**3 * np.exp(beta * WELL)
    return np.log(site_sum * thermal_volume / kT_joule)


beta0 = 1 / (KB * T_COLD)
db = 1e-3 * beta0
slope = -(log_solubility(beta0 + db) - log_solubility(beta0 - db)) / (2 * db)
weights = np.exp(-beta0 * levels)
mean_site = 3 * np.sum(levels * weights) / np.sum(weights) - WELL
enthalpy_site = mean_site - 2.5 / beta0
assert abs(slope - enthalpy_site) < 1e-5

# --- Hopping chain: only the saddle level relative to the gas matters
SADDLE = E_D + H
rng = np.random.default_rng(4)


def chain_flux(wells, temperature):
    """Steady flux, gas-equilibrated first site, empty last site."""
    kT = KB * temperature
    hop = np.exp(-(SADDLE - wells) / kT)
    size = len(wells)
    matrix, source = np.eye(size), np.zeros(size)
    source[0] = 1e-12 * np.exp(-wells[0] / kT)
    for i in range(1, size - 1):
        matrix[i, i - 1:i + 2] = hop[i - 1], -2 * hop[i], hop[i + 1]
    occupied = np.linalg.solve(matrix, source)
    return hop[0] * occupied[0] - hop[1] * occupied[1]


equal_wells = np.full(30, H)
random_wells = H + rng.uniform(-0.1, 0.1, 30)
flux_equal = chain_flux(equal_wells, T_COLD)
flux_random = chain_flux(random_wells, T_COLD)
flux_deeper = chain_flux(equal_wells - 0.1, T_COLD)
assert abs(flux_random / flux_equal - 1) < 1e-6
assert abs(flux_deeper / flux_equal - 1) < 1e-6
chain_energy = energy_from_ratio(chain_flux(random_wells, T_HOT) / flux_random)
assert abs(chain_energy - SADDLE) < 1e-6

# --- Full equations against the sharp front, cold and hot
simulated, exact_front, widths = {}, {}, {}
for T in (T_COLD, T_HOT):
    D, sigma = diffusivity(T), loading(T)
    rate = RATE_COLD * arrhenius(E_RATE, T)
    widths[T] = np.sqrt(D / rate)
    exact_front[T] = 2 * front_root(sigma) * np.sqrt(D * TIME)
    simulated[T] = simulated_depth(D, sigma, rate, TIME)
    expected = np.sqrt(exact_front[T]**2 - 2 * widths[T]**2)
    assert abs(simulated[T] / expected - 1) < 0.004
    assert abs(simulated[T] / sharp_depth(D, sigma, TIME) - 1) < 0.015
apparent = energy_from_ratio((simulated[T_HOT] / simulated[T_COLD])**2)
assert simulated[T_HOT] < simulated[T_COLD]
assert abs(apparent - (E_D + H)) < 0.005

# --- Control: weaker sorption makes the sum positive and the front deeper
WEAK_H = -0.40
weak_hot = simulated_depth(diffusivity(T_HOT), loading(T_HOT, WEAK_H),
                           RATE_COLD * arrhenius(E_RATE, T_HOT), TIME)
assert weak_hot > simulated[T_COLD]

# --- Slow trapping: intermediate and reaction-limited cases
slow_cases = []
for sigma, time in ((0.003, 20 / 0.003), (0.0003, 1 / 0.0003)):
    numeric = simulated_depth(1000.0, sigma, 0.1, time)
    formula = finite_rate_depth(1000.0, sigma, 0.1, time)
    assert abs(numeric / formula - 1) < 0.01
    slow_cases.append((0.1 * sigma * time, numeric, formula))
reaction_limit = 0.0003 * (1 / 0.0003) * np.sqrt(1000.0 * 0.1)
assert abs(slow_cases[1][1] / reaction_limit - 1) < 0.03  # next order is 1.7 %

# --- Large mobile storage: negative sum, yet heating deepens the front
lam_test, h = front_root(2.0), 1e-4
g_numeric = np.log(front_root(2 * np.exp(h)) / front_root(2 * np.exp(-h))) / h
assert abs(g_numeric - storage_weight(lam_test)) < 1e-6
lam_cross = brentq(lambda x: E_D + storage_weight(x) * H, 0.01, 3)
sigma_cross = sigma_of(lam_cross)
SIGMA_LARGE, T_STEP = 6.0, 343.0
large = []
for T in (T_COLD, T_STEP):
    D, sigma = diffusivity(T), SIGMA_LARGE * arrhenius(H, T)
    depth = simulated_depth(D, sigma, 4.0, TIME)
    assert abs(depth / (2 * front_root(sigma) * np.sqrt(D * TIME)) - 1) < 0.02
    large.append(depth)
assert sigma > sigma_cross and large[1] > large[0]

# --- Site saturation: slope of the occupancy is (1 - theta) H
def occupancy(beta):
    ratio = 0.4 * np.exp(-H * (beta - beta0))
    return ratio / (1 + ratio)


theta_slope = -np.log(occupancy(beta0 + db) / occupancy(beta0 - db)) / (2 * db)
assert abs(theta_slope - (1 - occupancy(beta0)) * H) < 1e-4
theta_limit = 1 - E_D / abs(H)
SITES = 5e21                                # cm^-3, near liquid TiCl4: occupancy is a low estimate
theta_cold = C_COLD / SITES / (1 + C_COLD / SITES)

# --- Local slope from a finite difference of the depth itself
def depth_at(T):
    return sharp_depth(diffusivity(T), loading(T), TIME)


local_slope = np.log(depth_at(T_COLD + 0.01) / depth_at(T_COLD - 0.01)) / 0.02
assert abs(local_slope - (E_D + H) / (2 * KB * T_COLD**2)) < 1e-7

# --- Sizes of other neglected effects
L_cold, L_hot = depth_at(T_COLD), depth_at(T_HOT)
cancel_factor = (L_cold / L_hot)**2
HEAT, CONDUCTIVITY = 1.0, 0.2               # eV per molecule (unit heat, for scaling), W/(m K) (rough)
flux_1s = N_TRAP * 1e6 * sharp_depth(diffusivity(T_COLD), loading(T_COLD), 1) * 1e-9 / 2
self_heating = flux_1s * HEAT * const.e * FILM_NM * 1e-9 / CONDUCTIVITY
AREA_CM2, VOLUME_L = 100.0, 1.0
uptake = N_TRAP * L_cold * 1e-7             # molecules per cm^2
gas_count = P_TORR * TORR * VOLUME_L * 1e-3 / (const.k * T_COLD)
H_VAP = 0.40                                # eV, rough
fixed_fraction_ratio = np.sqrt(arrhenius(E_D + H + H_VAP, T_HOT))
T_GLASS = 380.0                             # K, rough

print(f"Pressure {P_TORR:.1f} Torr; time {TIME:.0f} s; film {FILM_NM:.0f} nm")
print(f"E_D = {E_D:.2f} eV; H = {H:.2f} eV; sum = {E_D + H:.2f} eV")
print(f"Trap density N = {N_TRAP:.1e} cm^-3")
for T in (T_COLD, T_MID, T_HOT):
    print(f"T={T:.0f} K: D={diffusivity(T)*1e-14:.3e} cm^2/s, "
          f"C={loading(T)*N_TRAP:.3e} cm^-3, C/N={loading(T):.5f}, "
          f"sharp L={depth_at(T):.1f} nm")
print(f"Hot/cold factors: D {arrhenius(E_D, T_HOT):.3f}, "
      f"C {arrhenius(H, T_HOT):.4f}, L {L_hot/L_cold:.3f}")
print(f"Local slope d ln L/dT at {T_COLD:.0f} K = {100*local_slope:.2f} % per K")
print(f"kT at {T_COLD:.0f} K = {KB*T_COLD:.4f} eV")
print(f"Level-sum test: solubility slope {slope:.5f} eV, enthalpy {enthalpy_site:.5f} eV")
print(f"Chain: flux random/equal wells = {flux_random/flux_equal:.6f}")
print(f"Chain: flux with wells 0.1 eV deeper/equal = {flux_deeper/flux_equal:.6f}")
print(f"Chain: apparent flux energy = {chain_energy:.4f} eV")
for T in (T_COLD, T_HOT):
    print(f"T={T:.0f} K: full equations L={simulated[T]:.1f} nm, exact moving front "
          f"{exact_front[T]:.1f} nm, reaction width {widths[T]:.1f} nm")
print(f"Apparent energy sum from full equations = {apparent:.4f} eV")
print(f"Control H={WEAK_H:.2f} eV: full L at {T_HOT:.0f} K = {weak_hot:.1f} nm")
print(f"Trapping rate at {T_COLD:.0f} K = {RATE_COLD:.0f} 1/s, energy {E_RATE:.2f} eV")
print(f"k C t at {T_COLD:.0f} K = {RATE_COLD*loading(T_COLD)*TIME:.0f}; at {T_HOT:.0f} K = "
      f"{RATE_COLD*arrhenius(E_RATE, T_HOT)*loading(T_HOT)*TIME:.0f}")
for exposure, numeric, formula in slow_cases:
    print(f"Slow trapping, k C t={exposure:.2f}: full {numeric:.2f} nm, "
          f"formula {formula:.2f} nm")
print(f"Reaction-limited formula for the last case = {reaction_limit:.2f} nm")
print(f"Storage crossover C/N = {sigma_cross:.2f} (lambda = {lam_cross:.3f})")
print(f"Large storage in a much thicker film, C/N={SIGMA_LARGE:.0f} at {T_COLD:.0f} K: L={large[0]:.0f} nm; "
      f"C/N={sigma:.2f} at {T_STEP:.0f} K: L={large[1]:.0f} nm")
print(f"Solution sites {SITES:.0e} cm^-3: occupancy {100*theta_cold:.1f} %, "
      f"limit for the effect {100*theta_limit:.1f} %")
print(f"Cancelling factor (D up or N down, hot/cold) = {cancel_factor:.2f}")
print(f"Rough glass transition = {T_GLASS:.0f} K, {T_GLASS-T_HOT:.0f} K above hot run")
print(f"Self-heating at 1 s ({HEAT:.0f} eV, {CONDUCTIVITY:.1f} W/(m K)) = {self_heating:.1e} K")
print(f"Uptake at {T_COLD:.0f} K = {uptake:.2e} molecules/cm^2")
print(f"Closed {VOLUME_L:.0f} L chamber, {AREA_CM2:.0f} cm^2 film: uptake/gas = "
      f"{100*uptake*AREA_CM2/gas_count:.0f} %")
print(f"Fixed p/p_sat, vaporization {H_VAP:.2f} eV: L hot/cold = {fixed_fraction_ratio:.3f}")
print("PASS")
```

Output:

```
Pressure 1.0 Torr; time 600 s; film 500 nm
E_D = 0.50 eV; H = -0.70 eV; sum = -0.20 eV
Trap density N = 3.0e+21 cm^-3
T=333 K: D=1.000e-11 cm^2/s, C=1.000e+20 cm^-3, C/N=0.03333, sharp L=200.0 nm
T=353 K: D=2.684e-11 cm^2/s, C=2.511e+19 cm^-3, C/N=0.00837, sharp L=164.2 nm
T=373 K: D=6.479e-11 cm^2/s, C=7.310e+18 cm^-3, C/N=0.00244, sharp L=137.6 nm
Hot/cold factors: D 6.479, C 0.0731, L 0.688
Local slope d ln L/dT at 333 K = -1.05 % per K
kT at 333 K = 0.0287 eV
Level-sum test: solubility slope -0.68543 eV, enthalpy -0.68543 eV
Chain: flux random/equal wells = 1.000000
Chain: flux with wells 0.1 eV deeper/equal = 1.000000
Chain: apparent flux energy = -0.2000 eV
T=333 K: full equations L=198.4 nm, exact moving front 198.9 nm, reaction width 10.0 nm
T=373 K: full equations L=136.8 nm, exact moving front 137.6 nm, reaction width 10.0 nm
Apparent energy sum from full equations = -0.1987 eV
Control H=-0.40 eV: full L at 373 K = 240.4 nm
Trapping rate at 333 K = 10 1/s, energy 0.50 eV
k C t at 333 K = 200; at 373 K = 95
Slow trapping, k C t=2.00: full 150.50 nm, formula 150.69 nm
Slow trapping, k C t=0.10: full 9.82 nm, formula 9.84 nm
Reaction-limited formula for the last case = 10.00 nm
Storage crossover C/N = 1.65 (lambda = 0.749)
Large storage in a much thicker film, C/N=6 at 333 K: L=1722 nm; C/N=2.95 at 343 K: L=1814 nm
Solution sites 5e+21 cm^-3: occupancy 2.0 %, limit for the effect 28.6 %
Cancelling factor (D up or N down, hot/cold) = 2.11
Rough glass transition = 380 K, 7 K above hot run
Self-heating at 1 s (1 eV, 0.2 W/(m K)) = 4.9e-06 K
Uptake at 333 K = 6.00e+16 molecules/cm^2
Closed 1 L chamber, 100 cm^2 film: uptake/gas = 21 %
Fixed p/p_sat, vaporization 0.40 eV: L hot/cold = 1.453
PASS
```
